\section*{Height variance of a surface site with one-cycle growth memory}

\section{Result and setting}

In each cycle of atomic layer deposition, let a surface site either gain one growth unit of height $d$ or gain nothing. Write $X_n=1$ or $X_n=0$ for these outcomes in cycle $n$, so that the height after $N$ cycles is
\begin{equation}
h_N=d\sum_{n=1}^{N}X_n .
\end{equation}
If the events form a stationary two-state Markov chain with growth probability $0<p<1$ and lag-one correlation $r$, $|r|<1$, then
\begin{equation}
\lim_{N\to\infty}\frac{\mathrm{Var}(h_N)}{N}
=d^2p(1-p)\,\kappa,\qquad \kappa=\frac{1+r}{1-r}.
\label{main}
\end{equation}
The prefactor $d^2p(1-p)$ is the value for independent cycles with the same $p$ and $d$. Positive correlation raises the variance and negative correlation lowers it, at unchanged mean growth.

The variance refers to one site, taken over many realizations of its history. Its relation to the roughness of a surface needs a further assumption, stated in Section~\ref{rough}. For etching, $h_N$ is the removed height; the sign of the height change drops out of the variance.

\section{Simple case: no memory}

Since $X_n$ is 0 or 1, $X_n^2=X_n$. Its mean is $p$, and therefore
\begin{equation}
\mathrm{Var}(X_n)=\langle X_n^2\rangle-\langle X_n\rangle^2=p-p^2=p(1-p).
\end{equation}
Variances of independent variables add, so
\begin{equation}
\mathrm{Var}(h_N)=Nd^2p(1-p).
\end{equation}
As a limit, let $p\to0$ or $p\to1$. The variance vanishes, because a site that never grows, or grows in every cycle, has a definite height. The variance is largest at $p=1/2$ for fixed $d$ and $N$.

\section{Two cycles: what the correlation fixes}

Now let the outcome of one cycle affect the next. Denote by $a$ the probability of growth after a cycle without growth, and by $c$ the probability of growth after a cycle with growth. The lag-one correlation is defined by
\begin{equation}
r=\frac{\mathrm{Cov}(X_n,X_{n+1})}{p(1-p)} .
\end{equation}
The product $X_nX_{n+1}$ equals 1 when both cycles give growth, which has probability $pc$. Hence
\begin{equation}
pc-p^2=rp(1-p)\quad\Rightarrow\quad c=p+r(1-p).
\label{c}
\end{equation}
Stationarity means that the growth probability is $p$ in the next cycle too:
\begin{equation}
p=(1-p)a+pc .
\end{equation}
From (\ref{c}), $1-c=(1-p)(1-r)$. Therefore
\begin{equation}
(1-p)a=p(1-c)=p(1-p)(1-r)\quad\Rightarrow\quad a=p(1-r).
\label{a}
\end{equation}
The pair $(p,r)$ thus determines the whole chain, and $c-a=r$: the correlation is the growth probability after a cycle with growth minus that after a cycle without growth.

Both probabilities must lie between 0 and 1. The condition $c\ge0$ gives $r\ge-p/(1-p)$, and $a\le1$ gives $r\ge-(1-p)/p$. Together,
\begin{equation}
r\ge-\min\left(\frac{p}{1-p},\frac{1-p}{p}\right).
\label{bound}
\end{equation}
Strong negative correlation is therefore unavailable when $p$ is far from $1/2$.

For two cycles the variance is
\begin{equation}
\mathrm{Var}(h_2)=d^2p(1-p)(1+1+2r)=2d^2p(1-p)(1+r).
\label{two}
\end{equation}
At $r=0$ this returns the independent result. At $r=1$ it gives $4d^2p(1-p)$, as it should when the second event copies the first and the height is $2dX_1$. The factor for two cycles is $1+r$; the denominator in $\kappa$ comes from longer lags.

\section{Many cycles}

\subsection{Correlation at longer lags}

Given $X_n$, the mean of the next deviation from $p$ is $a-p=-rp$ if $X_n=0$, and $c-p=r(1-p)$ if $X_n=1$. Both cases are contained in
\begin{equation}
\langle X_{n+1}-p\,|\,X_n\rangle=r(X_n-p).
\label{linear}
\end{equation}
The Markov property says that, once the present event is known, earlier events add no information about the next one. Equation (\ref{linear}) can then be applied repeatedly, each cycle giving one factor $r$:
\begin{equation}
\langle X_{n+k}-p\,|\,X_n\rangle=r^k(X_n-p).
\label{iterated}
\end{equation}
Multiplication by $X_n-p$ and averaging give
\begin{equation}
\mathrm{Cov}(X_n,X_{n+k})=p(1-p)r^k .
\end{equation}

\subsection{The sum over pairs}

Among $N$ cycles, $N-k$ pairs have separation $k$, and each pair enters the variance of a sum twice. Thus
\begin{equation}
\mathrm{Var}(h_N)=d^2p(1-p)c_N,\qquad
c_N=N+2\sum_{k=1}^{N-1}(N-k)r^k .
\label{sum}
\end{equation}
To evaluate the sum, write the weight $N-k$ as the number of integers $j$ from $k$ to $N-1$. Interchanging the order of summation gives
\begin{align}
\sum_{k=1}^{N-1}(N-k)r^k
&=\sum_{j=1}^{N-1}\sum_{k=1}^{j}r^k
=\frac{r}{1-r}\sum_{j=1}^{N-1}(1-r^j)\nonumber\\
&=\frac{r}{1-r}\left[N-1-\frac{r-r^N}{1-r}\right]
=\frac{r}{1-r}\left[N-\frac{1-r^N}{1-r}\right].
\end{align}
The last equality uses $1+(r-r^N)/(1-r)=(1-r^N)/(1-r)$. Since $1+2r/(1-r)=(1+r)/(1-r)$,
\begin{equation}
c_N=N\frac{1+r}{1-r}-\frac{2r(1-r^N)}{(1-r)^2}.
\label{finite}
\end{equation}
For $|r|<1$ the second term stays bounded as $N$ grows. Division by $N$ proves (\ref{main}).

\subsection{Tests on limits}

For $N=1$, (\ref{finite}) gives $[(1+r)-2r]/(1-r)=1$. For $N=2$, with $1-r^2=(1-r)(1+r)$, it gives
\begin{equation}
c_2=\frac{2(1+r)-2r(1+r)}{1-r}=2(1+r),
\end{equation}
in agreement with (\ref{two}).

At $r=1$ the unsummed form (\ref{sum}) gives $c_N=N+N(N-1)=N^2$. Each site repeats its first outcome for all time, and no finite variance per cycle exists. At the other end, $r=-1$ is allowed by (\ref{bound}) for $p=1/2$. The site then alternates, and (\ref{finite}) gives $c_N=[1-(-1)^N]/2$. The variance is $d^2/4$ after an odd number of cycles and zero after an even number.

A less extreme case is full blocking: growth is never followed directly by growth. Then $c=0$, so $r=-p/(1-p)$, which requires $p\le1/2$. Substitution for $p<1/2$ gives
\begin{equation}
\kappa=\frac{1-p/(1-p)}{1+p/(1-p)}=1-2p .
\end{equation}
For rare growth the factor tends to 1, since a block lasting one cycle seldom matters. As $p\to1/2$ it tends to zero, in line with the alternating site.

\subsection{Approach to the limit and choice of start}

Relative to the long-run expression $N\kappa$, the finite-$N$ correction is
\begin{equation}
\frac{c_N}{N\kappa}-1=-\frac{2r(1-r^N)}{N(1-r^2)} .
\label{correction}
\end{equation}
The limit is useful when $N\gg2|r|/(1-r^2)$. For positive $r$ it lies above the finite-$N$ variance, because the first and last cycles have fewer correlated partners than cycles in the middle.

A real deposition need not start in the stationary state. Let the first growth probability be $p+\delta$. By the same iteration, $p_n=p+\delta r^{n-1}$ in cycle $n$, and (\ref{iterated}) gives $\mathrm{Cov}(X_n,X_{n+k})=p_n(1-p_n)r^k$. Relative to the stationary chain, each single-cycle variance changes by
\begin{equation}
p_n(1-p_n)-p(1-p)=\delta(1-2p)r^{n-1}-\delta^2r^{2n-2}.
\end{equation}
These changes have a finite sum, and each is multiplied by a bounded sum of powers of $r$. The total variance is shifted by a bounded amount, so the rate (\ref{main}) is unaffected.

\section{A second derivation from the count distribution}

The rate can also be found without adding covariances. Attach a factor $e^s$ to each growth event. The average $\langle e^{s\sum X_n}\rangle$ is then generated by repeated multiplication with
\begin{equation}
\begin{pmatrix}1-a&a e^s\\1-c&c e^s\end{pmatrix}.
\end{equation}
At $s=0$ its eigenvalues are 1 and $r$. Near $s=0$, the eigenvalue $\Lambda(s)$ that starts at 1 dominates for large $N$. The logarithm of the average is $N\ln\Lambda(s)$ plus terms that remain bounded, and its second derivative at $s=0$ is the variance of the count.

The trace of the matrix is $1-a+ce^s$, and its determinant is $(c-a)e^s=re^s$. Put $\Lambda=e^{g(s)}$ in the characteristic equation and divide by $\Lambda$:
\begin{equation}
e^g+r e^{s-g}=1-a+ce^s .
\end{equation}
The first derivative at $s=0$, where $g=0$, is
\begin{equation}
g'+r(1-g')=c\quad\Rightarrow\quad g'=\frac{c-r}{1-r}=p .
\end{equation}
This is the mean number of events per cycle. The second derivative gives
\begin{equation}
g''+p^2+r\left[-g''+(1-p)^2\right]=c=p+r(1-p).
\end{equation}
Collecting the terms in $g''$,
\begin{align}
(1-r)g''&=p-p^2+r(1-p)[1-(1-p)]\nonumber\\
&=p(1-p)(1+r),
\end{align}
which is the same rate.

\section{From one site to a rough surface}
\label{rough}

Take $M$ sites with heights $h_i$, common mean $\mu$ and common variance $\sigma^2$. Define the squared roughness of the patch as
\begin{equation}
S^2=\frac{1}{M-1}\sum_{i=1}^{M}(h_i-\bar h)^2 ,
\end{equation}
where $\bar h$ is the patch average. Expanding about $\mu$ gives
\begin{equation}
\left\langle\sum_i(h_i-\bar h)^2\right\rangle
=M\sigma^2-M\langle(\bar h-\mu)^2\rangle .
\end{equation}
If different sites are uncorrelated, $\langle(\bar h-\mu)^2\rangle=\sigma^2/M$. The right side is $(M-1)\sigma^2$, so $\langle S^2\rangle=\sigma^2$. Under this assumption the square root of the site variance is the root-mean-square roughness quoted below.

\section{Numbers for a hafnium oxide regime}

Rough typical values for hafnium oxide deposition are a growth of 0.1~nm per cycle and a film thickness of 10~nm. We take $d=0.30$~nm, $p=1/3$ and $N=100$, so the mean thickness is $100\times(1/3)\times0.30=10$~nm. The cube root of the volume per HfO$_2$ formula unit, at a rough density of 10~g/cm$^3$, is about 0.33~nm, so $d$ has a sensible size.

For independent cycles the variance rate is $0.30^2\times(1/3)(2/3)=0.0200$~nm$^2$ per cycle. After 100 cycles the variance is 2.00~nm$^2$ and the roughness 1.41~nm.

Two chosen correlations show the effect of memory, with $p$, $d$ and $N$ held fixed. The value $r=-0.4$ describes partial blocking after growth; the lower bound for this $p$ is $-0.5$. Here $a=0.467$ and $c=0.067$. The value $r=+0.4$ describes persistence of active and inactive sites, with $a=0.200$ and $c=0.600$. The factors are
\begin{equation}
\kappa_-=\frac{0.6}{1.4}=0.429,\qquad
\kappa_+=\frac{1.4}{0.6}=2.33 .
\end{equation}
The long-run rate times 100 cycles gives 0.857 and 4.67~nm$^2$. The finite-$N$ formula gives 0.865 and 4.62~nm$^2$, or roughnesses of 0.93 and 2.15~nm. The differences from the long-run estimates are $+0.95\%$ and $-0.95\%$, as (\ref{correction}) gives: $0.8/(0.84\times100)=0.0095$.

A direct simulation of binary events on 24 patches of $60\times60$ independent sites gave variances of $0.872\pm0.004$ and $4.59\pm0.02$~nm$^2$, where the uncertainty is one standard error. Both lie within two standard errors of the formula. The full values are in the numerical output.

\section{Relaxing the assumptions}

\subsection{Initial state and unequal sites}

Suppose first that no site grew in the cycle before the first counted one. The variances become 0.866 and 4.60~nm$^2$, changes below 0.5\%.

A permanent difference between sites matters more. Let the growth probability vary from site to site with mean $p$ and standard deviation $\sigma_p$, at fixed $r$. Every site must still satisfy (\ref{bound}); for $r=-0.4$ this confines $p_i$ to between 0.286 and 0.714. The total variance is the mean variance within sites plus the variance of their mean heights. Since the average of $p_i(1-p_i)$ is $p(1-p)-\sigma_p^2$,
\begin{equation}
\mathrm{Var}(h_N)=d^2\left\{[p(1-p)-\sigma_p^2]c_N+N^2\sigma_p^2\right\}.
\end{equation}
For an assumed $\sigma_p=0.02$, the last term contributes $0.30^2\times100^2\times0.02^2=0.36$~nm$^2$. The totals are 1.22~nm$^2$ for $r=-0.4$ and 4.97~nm$^2$ for $r=+0.4$. The same spread thus raises the smaller variance by 41\% and the larger by 8\%. Equating $N^2\sigma_p^2$ to the long-run term $Np(1-p)\kappa$ gives crossovers near 240 and 1300 cycles. Beyond them the fixed differences dominate, and a constant variance per cycle is no longer a fair description.

\subsection{Memory of two cycles}

The lag-one correlation determines the factor because the events form a two-state Markov chain. For a stationary sequence with absolutely summable correlations $\rho_k$, the pair sum gives $1+2\sum_{k\ge1}\rho_k$ instead. Let the growth probability depend on two earlier events:
\begin{equation}
p+\alpha(X_n-p)+\beta(X_{n-1}-p).
\end{equation}
Keeping $\rho_1=r$ requires $r=\alpha+\beta r$, hence $\alpha=r(1-\beta)$. The value of $\beta$ is restricted by the need for all four growth probabilities to lie between 0 and 1; for $p=1/3$ and $r=-0.4$, $\beta=0.10$ is allowed and $\beta=-0.2$ is not. The later correlations obey $\rho_{k+1}=\alpha\rho_k+\beta\rho_{k-1}$. Summing this over $k\ge1$, with $R=\sum_{k\ge1}\rho_k$ and $\rho_0=1$, gives
\begin{equation}
R-r=\alpha R+\beta(1+R)\quad\Rightarrow\quad
R=\frac{r+\beta}{(1-\beta)(1-r)} .
\end{equation}
Therefore
\begin{equation}
1+2R=\frac{(1-\beta)(1-r)+2r+2\beta}{(1-\beta)(1-r)}
=\frac{1+r}{1-r}\,\frac{1+\beta}{1-\beta}.
\end{equation}
At $\beta=0$ the Markov result returns. For $\beta=0.10$ both factors rise by $1.1/0.9$, or 22\%, to 0.524 and 2.85, although $p$ and $r$ are unchanged. A measured lag-one correlation is therefore not enough unless longer memory and permanent differences between sites have been excluded.

\subsection{Smoothing between neighbours}

Let each cycle first change the height of a site by $\nu$ times the sum of four differences, each the height of a nearest neighbour minus that of the site, and then add the growth event. On a periodic square lattice a height wave with phase steps $q_x,q_y$ is multiplied by
\begin{equation}
\lambda=1-\nu(4-2\cos q_x-2\cos q_y).
\end{equation}
Let $s^2=d^2p(1-p)$, let $V$ be the variance of a wave amplitude, normalized per site, and let $C$ be its covariance with the amplitude of the same wave in the latest height increment $dX$. By (\ref{linear}), the new event is $r$ times the old one plus a part uncorrelated with the past. One cycle therefore gives
\begin{align}
V'&=\lambda^2V+2\lambda rC+s^2,\\
C'&=\lambda rC+s^2 .
\end{align}
For $|\lambda|<1$ these reach a steady state with $C=s^2/(1-\lambda r)$ and
\begin{equation}
V=\frac{s^2}{1-\lambda^2}\,\frac{1+\lambda r}{1-\lambda r}.
\end{equation}
All nonuniform waves have $|\lambda|<1$ when $0<\nu<1/4$, and $0<\lambda<1$ when $0<\nu<1/8$. The roughness of a finite patch then saturates, and its long-run variance per cycle is zero: the linear law fails. For $0<\lambda<1$ the memory factor also moves toward 1, because smoothing erases part of a height change before the next correlated event.

For $\nu=0.05$, $N=100$ and a $60\times60$ lattice, iterating from a flat surface and averaging over the nonuniform waves gives roughnesses of 0.22, 0.33 and 0.47~nm for $r=-0.4$, 0 and $+0.4$. The variance ratios to the smoothed independent case are 0.475 and 2.13, against long-run factors of 0.429 and 2.33 without smoothing. In this example smoothing reduces the roughness by a factor of 4.2 to 4.5 but leaves most of the memory effect. These values are not yet saturated: the longest wave relaxes over about 900 cycles, and the steady roughnesses on this lattice are 0.26, 0.38 and 0.56~nm. The steady value also rises slowly with patch size, from 0.33~nm for $20\times20$ sites to 0.44~nm for $240\times240$ sites at $r=0$.

\subsection{Comparison with a real film}

Smooth hafnium oxide films of this thickness have roughnesses of roughly a few tenths of a nanometre. The independent-site values of 0.93 to 2.15~nm are well above that. At such roughness the mean step between neighbouring columns is 1.0 to 2.4~nm, on columns about 0.33~nm wide, so the exposed side walls have 6 to 15 times the area of the column tops. A real process would coat these walls, so independent columns with a fixed $p$ are not a realistic picture after 100 cycles. Nucleation on the substrate and crystallization, which also affect real roughness, are absent from the model. One possible cause is the assumption that neighbouring columns grow without influencing each other; the modest smoothing above brings the model to 0.2--0.5~nm. A probe also averages laterally. Over 36 independent sites, a width of about 2~nm, the variance falls by 36 and the roughness by 6, to 0.16 and 0.36~nm for the two correlations. This reduction cannot simply be multiplied by that from smoothing, since smoothing makes neighbouring heights correlated: the same average over the smoothed surface gives 0.10 and 0.23~nm, whereas the product of the two reductions would give 0.04 and 0.08~nm. The values of $r$, $\nu$ and $\sigma_p$ are chosen, not measured, so agreement in size does not identify the mechanism in a real film. Within the independent-site model, reducing $r$ lowers the long-run roughness at fixed $p$, $d$ and $N$; if a process change also alters the growth per cycle or the spread between sites, those changes must be included.

\section*{Computed results}
\begin{verbatim}
Growth unit height d: 0.30 nm
Width from rough oxide density: 0.327 nm
Growth probability p: 0.3333
Number of cycles N: 100
Mean thickness: 10.00 nm
Lowest allowed r: -0.500
Independent variance rate: 0.02000 nm^2/cycle
Independent variance at N: 2.0000 nm^2
Independent roughness at N: 1.4142 nm
Assumed spread of site p: 0.020
Assumed second-cycle memory coefficient: 0.10
Assumed neighbour exchange nu: 0.050 per cycle
Independent smoothed roughness: 0.3253 nm
Probe averaging width: 1.96 nm
Sites in probe average: 36
r=-0.4 P(0 to 1), P(1 to 1): 0.4667, 0.0667
r=-0.4 variance factor: 0.4286
r=-0.4 long-run rate: 0.008571 nm^2/cycle
r=-0.4 N times long-run rate: 0.8571 nm^2
r=-0.4 exact variance at N: 0.8653 nm^2
r=-0.4 exact/limit - 1: +0.952 %
r=-0.4 exact roughness: 0.9302 nm
r=-0.4 simulated variance: 0.8723 nm^2
r=-0.4 simulation standard error: 0.0038 nm^2
r=-0.4 variance, no-growth start: 0.8657 nm^2
r=-0.4 variance with spread in p: 1.2237 nm^2
r=-0.4 spread crossover: 238 cycles
r=-0.4 factor with two-cycle memory: 0.5238
r=-0.4 smoothed roughness: 0.2241 nm
r=-0.4 smoothed variance factor: 0.4746
r=-0.4 probe-averaged roughness: 0.1550 nm
r=+0.4 P(0 to 1), P(1 to 1): 0.2000, 0.6000
r=+0.4 variance factor: 2.3333
r=+0.4 long-run rate: 0.046667 nm^2/cycle
r=+0.4 N times long-run rate: 4.6667 nm^2
r=+0.4 exact variance at N: 4.6222 nm^2
r=+0.4 exact/limit - 1: -0.952 %
r=+0.4 exact roughness: 2.1499 nm
r=+0.4 simulated variance: 4.5913 nm^2
r=+0.4 simulation standard error: 0.0199 nm^2
r=+0.4 variance, no-growth start: 4.6022 nm^2
r=+0.4 variance with spread in p: 4.9739 nm^2
r=+0.4 spread crossover: 1296 cycles
r=+0.4 factor with two-cycle memory: 2.8519
r=+0.4 smoothed roughness: 0.4743 nm
r=+0.4 smoothed variance factor: 2.1252
r=+0.4 probe-averaged roughness: 0.3583 nm
\end{verbatim}
